## Appendix: Localisation of a terahertz wave in a stack of silicon wafers of random thickness

### Problem

A plane wave of frequency $f$ = 10¹² Hz falls at normal incidence on $N$ = 10 parallel silicon wafers separated by gaps of refractive index 1. The media before and after the stack also have index 1. Wafers and gaps are lossless and non-magnetic. The model assumes that the relative permittivity of the wafers at $f$ equals the static dielectric constant of silicon, $\varepsilon$ = 11.7 (compiled value, Ioffe Institute, 300 K).

The wafer thicknesses are drawn independently and uniformly between $d_0$ and $d_0+w_s$, with $d_0$ = 0.5 mm. The gap widths are drawn independently and uniformly between $g_0$ and $g_0+w_g$, with $g_0$ = 1 mm.

(a) Find the power transmittance $\tau$ of one wafer face, and the smallest $w_s$ and $w_g$ for which every round-trip phase is uniformly distributed modulo $2\pi$. Use these widths in the remaining parts.

(b) Derive $\langle\ln T\rangle$ for the power transmittance $T$ of the stack. Evaluate the typical transmittance $T_{\rm typ}=\exp\langle\ln T\rangle$ and the localisation length $\xi$, defined by $\langle\ln T\rangle=-N\Lambda/\xi$, where $\Lambda$ is the sum of the mean wafer thickness and the mean gap width.

(c) Find the transmittance $T_{\rm ray}$ that results when intensities are added instead of amplitudes.

(d) How many wafers bring the transmittance down to $T_*$ = 10⁻⁶ according to (b), and how many according to (c)?

### Solution

**(a) One face and the random phases.** The refractive index is $n=\sqrt{\varepsilon}$ = 3.42. For a wave of unit electric field entering a wafer, continuity of the tangential electric and magnetic fields requires

$$1+r=t,\qquad 1-r=nt .$$

Hence $t=2/(n+1)$ and $r=-(n-1)/(n+1)$. The transmitted and reflected fractions of the power are

$$\tau=n t^2=\frac{4n}{(n+1)^2},\qquad \rho=r^2=1-\tau .$$

A wave leaving the wafer has the same $\tau$ and $\rho$, since exchanging the two media only changes the sign of $r$. The values are $\tau$ = 0.700 and $\rho$ = 0.300.

A layer of index $n_j$ and thickness $d$ gives the round-trip phase $\theta=4\pi n_j f d/c$, which advances by $2\pi$ when $d$ grows by $p=c/(2n_jf)$. For $d$ uniform over a width $w$,

$$\left|\langle e^{i\theta}\rangle\right|=\left|\frac{\sin(\pi w/p)}{\pi w/p}\right| .$$

A uniform phase requires this to vanish, so $w$ must be a positive integer multiple of $p$. The smallest choice, $w=p$, covers each phase once and is therefore sufficient. With $c$ = 2.998 × 10⁸ m/s,

$$w_s=\frac{c}{2nf},\qquad w_g=\frac{c}{2f},$$

which gives $w_s$ = 0.0438 mm and $w_g$ = 0.150 mm.

**(b) Adding amplitudes.** The stack has $2N$ faces and $2N-1$ layers between them: $N$ wafers and $N-1$ gaps. Let amplitudes be normalised so that their squared modulus is the power flux, and let a forward crossing of layer $k$ multiply the amplitude by $e^{i\phi_k}$.

Let $t_k$ be the transmission amplitude of the first $k$ faces, and $r_k'$ their reflection amplitude for a wave arriving from layer $k$. The next face has amplitudes $t_B$ and $r_B$, with $|t_B|^2=\tau$ and $|r_B|^2=\rho$. Summing over all round trips in layer $k$ gives

$$t_{k+1}=t_k\,e^{i\phi_k}t_B\sum_{j=0}^{\infty}\left(r_k'r_Be^{2i\phi_k}\right)^j=\frac{t_k\,t_B\,e^{i\phi_k}}{1-z},\qquad z=r_k'r_Be^{2i\phi_k}.$$

The series converges because $|r_k'|\le1$ and $|r_B|=\sqrt{\rho}<1$. With $T_k=|t_k|^2$,

$$\ln T_{k+1}=\ln T_k+\ln\tau-2\ln|1-z| .$$

Now hold the phases of the earlier layers fixed and average over $\phi_k$. Then $|z|$ is fixed, while the argument of $z$ is uniform modulo $2\pi$. In the expansion

$$\ln|1-z|=-\,\mathrm{Re}\sum_{m=1}^{\infty}\frac{z^m}{m}$$

every term averages to zero. Averaging next over the earlier phases, which are independent of $\phi_k$, leaves

$$\langle\ln T_{k+1}\rangle=\langle\ln T_k\rangle+\ln\tau .$$

The first face alone has $\ln T_1=\ln\tau$. After $2N$ faces,

$$\boxed{\langle\ln T\rangle=2N\ln\tau,\qquad T_{\rm typ}=\tau^{2N}}$$

For $N$ = 10 this gives $\langle\ln T\rangle$ = −7.13 and $T_{\rm typ}$ = 8.02 × 10⁻⁴.

The mean thicknesses add up to

$$\Lambda=d_0+\frac{w_s}{2}+g_0+\frac{w_g}{2},$$

which is 1.60 mm. Comparing the boxed result with the definition of $\xi$ gives

$$\xi=\frac{\Lambda}{2\,|\ln\tau|},$$

so $\xi$ = 2.24 mm, or 1.40 mean periods.

**(c) Adding intensities.** Let $I_k^+$ and $I_k^-$ be the forward and backward intensities in layer $k$. The index 0 denotes the medium before the stack and $2N$ the medium behind it. At face $k$,

$$I_k^+=\tau I_{k-1}^++\rho I_k^-,\qquad I_{k-1}^-=\rho I_{k-1}^++\tau I_k^- .$$

Since $\rho+\tau=1$, the net flux is the same on both sides of the face:

$$J=I_k^+-I_k^-=I_{k-1}^+-I_{k-1}^-=\tau\left(I_{k-1}^+-I_k^-\right).$$

Eliminating $I_k^-=I_k^+-J$ yields

$$I_{k-1}^+=I_k^++\frac{\rho}{\tau}J .$$

The forward intensity thus drops by the same amount at each face. Behind the stack there is no backward wave, so $I_{2N}^+=J$ and $I_0^+=J(1+2N\rho/\tau)$. Therefore

$$\boxed{T_{\rm ray}=\frac{J}{I_0^+}=\frac{\tau}{\tau+2N(1-\tau)}}$$

For $N$ = 10 this gives $T_{\rm ray}$ = 0.105, which is 130 times $T_{\rm typ}$. For large $N$ the ray result falls as $1/N$, whereas $T_{\rm typ}$ falls exponentially.

A single wafer has $T=\tau^2/|1-\rho e^{i\theta}|^2$, where $\theta$ is the round-trip phase. Expanding $1/(1-\rho e^{i\theta})$ in powers of $\rho e^{i\theta}$ and averaging the squared modulus gives

$$\langle T\rangle=\tau^2\sum_{m=0}^{\infty}\rho^{2m}=\frac{\tau^2}{1-\rho^2}=\frac{\tau}{2-\tau},$$

which is $T_{\rm ray}$ at $N=1$. For one wafer the ray sum is thus the arithmetic mean of $T$, 0.539, while $\tau^2$ = 0.490 is its geometric mean.

**(d) Wafers needed.** Setting $\tau^{2N}\le T_*$ and dividing by the negative number $2\ln\tau$ gives

$$N\ge\frac{\ln T_*}{2\ln\tau},$$

whose right-hand side is 19.4. The smallest whole number is $N$ = 20.

Setting $T_{\rm ray}\le T_*$ gives instead

$$N\ge\frac{\tau}{2(1-\tau)}\left(\frac{1}{T_*}-1\right),$$

whose right-hand side is 1.17 × 10⁶. With intensities added, the stack would need about 5.8 × 10⁴ times as many wafers.

### Results

| Quantity | Value |
|---|---|
| Face transmittance $\tau$ | 0.700 |
| Thickness spread $w_s$ | 0.0438 mm |
| Gap spread $w_g$ | 0.150 mm |
| Typical transmittance, $N$ = 10 | 8.02 × 10⁻⁴ |
| Ray transmittance, $N$ = 10 | 0.105 |
| Localisation length $\xi$ | 2.24 mm |
| Wafers for $T_{\rm typ}\le T_*$ | 20 |